# Why a negative-U donor can double its single-rate capacitance transient: test program

```python
# Result under test: a donor with two electrons, emitted at rates e1 (first) and
# e2 (second), R = e2/e1, holds on average
#   n(t) = (2R-1)/(R-1) exp(-e1 t) - 1/(R-1) exp(-e2 t)
# electrons, so R >> 1 gives one visible rate e1 and a doubled amplitude.
# State order in all vectors: [no electron, one electron, two electrons].
# E1, E2: ionization energies of the two- and one-electron states (eV);
# B1, B2: barriers for capture into the one-electron and the empty state (eV).
# Kinetics uses cm^-3 and s; electrostatics uses nm and eV (Gaussian e^2).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

kB = sc.k / sc.e
hb2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m, eV nm^2
esq = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2, eV nm
cm_to_pF = 4 * np.pi * sc.epsilon_0 * 0.01 * 1e12

E1, E2, B1, B2 = 0.37, 0.13, 0.08, 0.0
c10, c20 = 1e-8, 1e-7                           # capture prefactors, cm^3/s
m_dos, m_light, kappa = 1.1, 0.2, 12.0
Ns, NT, E_shallow = 1e15, 1e13, 0.045
T_warm, T_cold, pulse = 220.0, 60.0, 1e-3
phi_rev, phi_pulse = 5.0, 0.6                   # total band bending, eV
a, b, area = 1400.0, 2000.0, 1e12               # layer edges nm, area nm^2
electrons = np.array([0.0, 1.0, 2.0])


def band_density(T):
    return 2 * (m_dos * kB * T / (2 * np.pi * hb2_m))**1.5 * 1e21


def rates(T, barrier2=B2):
    kT = kB * T
    c1, c2 = c10 * np.exp(-B1 / kT), c20 * np.exp(-barrier2 / kT)
    Nc = band_density(T)
    return (2 * c1 * Nc * np.exp(-E1 / kT),
            0.5 * c2 * Nc * np.exp(-E2 / kT), c1, c2)


def generator(e1, e2, c1=0.0, c2=0.0, n=0.0):
    return np.array([[-c2 * n, e2, 0.0],
                     [c2 * n, -e2 - c1 * n, e1],
                     [0.0, c1 * n, -e1]])


def held(e1, e2, t, start=(0.0, 0.0, 1.0)):
    return electrons @ expm(generator(e1, e2) * t) @ np.array(start)


def formula(e1, e2, t):
    R = e2 / e1
    return ((2*R - 1) * np.exp(-e1*t) - np.exp(-e2*t)) / (R - 1)


def free_electrons(T):
    K = 0.5 * band_density(T) * np.exp(-E_shallow / (kB * T))
    return 2 * K * Ns / (K + np.sqrt(K * K + 4 * K * Ns))


# Transient formula against the matrix exponential, in both rate orders
for R in (0.01, 0.5, 3.0, 10.0, 100.0):
    for t in (0.02, 0.3, 1.0, 4.0):
        assert abs(held(1.0, R, t) - formula(1.0, R, t)) < 1e-10

# Two independent spin orbitals: four microstates, each electron leaves at rate 1
one_orbital = np.array([[0.0, 1.0], [0.0, -1.0]])
four = np.kron(one_orbital, np.eye(2)) + np.kron(np.eye(2), one_orbital)
for t in (0.2, 1.0, 3.0):
    micro = expm(four * t)[:, 3]
    n_micro = np.array([0, 1, 1, 2]) @ micro
    assert abs(n_micro - held(2.0, 1.0, t)) < 1e-11
    assert abs(n_micro - 2 * np.exp(-t)) < 1e-11

late_amplitude = {}
for R in (3.0, 10.0, 100.0):
    late_amplitude[R] = held(1.0, R, 12.0) * np.exp(12.0)
    assert abs(late_amplitude[R] - (2*R - 1) / (R - 1)) < 1e-8
peak = max((expm(generator(1.0, 10.0) * t)[1, 2]
            for t in np.linspace(0.15, 0.4, 501)))
assert abs(peak - 10.0**(-10.0 / 9.0)) < 1e-6

# Detailed balance: stationary kinetics against sums over microstates
kT = kB * T_warm
Nc = band_density(T_warm)
dos = lambda E: (2 * m_dos / hb2_m)**1.5 * np.sqrt(E) / (2 * np.pi**2) * 1e21
Nc_quad = quad(lambda y: kT * dos(kT * y) * np.exp(-y), 0, 50)[0]
assert abs(Nc_quad / Nc - 1) < 1e-6
n_warm, n_cold = free_electrons(T_warm), free_electrons(T_cold)
mu = kT * np.log(n_warm / Nc_quad)
micro_states = [(0, 0.0), (1, -E2), (1, -E2), (2, -E1 - E2)]
equilibrium = np.zeros(3)
for number, energy in micro_states:
    equilibrium[number] += np.exp((number * mu - energy) / kT)
equilibrium /= equilibrium.sum()
e1, e2, c1, c2 = rates(T_warm)
full = generator(e1, e2, c1, c2, n_warm)
system = full.copy()
system[0] = 1.0
stationary = np.linalg.solve(system, np.array([1.0, 0.0, 0.0]))
assert np.allclose(stationary, equilibrium, rtol=1e-5, atol=1e-10)
pair_ratio = stationary[1] / np.sqrt(stationary[0] * stationary[2])
U = E2 - E1
assert abs(pair_ratio / (2 * np.exp(U / (2 * kT))) - 1) < 1e-5
R = e2 / e1
R_formula = c20 / (4 * c10) * np.exp((abs(U) + B1 - B2) / kT)
assert abs(R / R_formula - 1) < 1e-10

# Apparent activation energy from rates at neighbouring temperatures
Ta, Tb = T_warm - 1, T_warm + 1
activation = -kB * (np.log(rates(Tb)[0] / Tb**1.5)
                    - np.log(rates(Ta)[0] / Ta**1.5)) / (1/Tb - 1/Ta)
assert abs(activation - E1 - B1) < 1e-8

# The same pulse acting on initially empty donors, warm and cold
empty = np.array([1.0, 0.0, 0.0])
fill_warm = expm(full * pulse) @ empty
fill_time = 1 / np.sort(np.abs(np.linalg.eigvals(full)))[1]
e1c, e2c, c1c, c2c = rates(T_cold)
fill_cold = expm(generator(e1c, e2c, c1c, c2c, n_cold) * pulse) @ empty
end_warm = expm(generator(e1, e2) * 30 / e1) @ fill_warm
end_cold = expm(generator(e1c, e2c) * 30 / e2c) @ fill_cold
released_warm = electrons @ (fill_warm - end_warm)
released_cold = electrons @ (fill_cold - end_cold)
assert fill_warm[2] > 0.98 and fill_cold[1] > 0.98
assert abs(released_warm / released_cold - 2) < 0.04

# Fit of one exponential to the warm transient between 1 and 150 ms
times = np.linspace(1e-3, 0.15, 60)
signal = np.array([held(e1, e2, t, fill_warm) for t in times])
slope, intercept = np.polyfit(times, np.log(signal), 1)
fit_error = np.max(np.abs(signal - np.exp(intercept + slope * times)))
assert abs(-slope / e1 - 1) < 1e-5 and fit_error < 1e-5
assert abs(np.exp(intercept) - 2 * fill_warm[2]) < 1e-4

# Same U, but a high barrier for the second electron: two single steps
B2_high = 0.45
e1b, e2b, _, _ = rates(T_warm, B2_high)
R_blocked = e2b / e1b
plateau = held(e1b, e2b, 8 / e1b)
assert R_blocked < 0.01 and abs(plateau - 1) < 0.05

# Electrostatics: integrate the field of a charge profile with a sharp depletion
# edge; carrier tails, left out here, shift the step ratio by a few tenths of a percent
Ns_nm, NT_nm = Ns * 1e-21, NT * 1e-21


def width(extra, phi):
    def bending(W):
        def field(x):
            overlap = max(0.0, min(W, b) - max(x, a))
            return 4*np.pi*esq/kappa * (Ns_nm * (W - x) + extra * overlap)
        cuts = [0.0] + [p for p in (a, b) if p < W] + [W]
        return sum(quad(field, lo, hi)[0] for lo, hi in zip(cuts, cuts[1:]))
    return brentq(lambda W: bending(W) - phi, 100.0, 6000.0, xtol=1e-9)


def capacitance(extra):
    return kappa * area / (4*np.pi*width(extra, phi_rev)) * 1e-7 * cm_to_pF


W = width(0.0, phi_rev)
W_pulse = width(0.0, phi_pulse)
W_formula = np.sqrt(kappa * phi_rev / (2*np.pi*esq*Ns_nm))
assert abs(W / W_formula - 1) < 1e-8
h = 0.01
extra = NT_nm
charge = lambda phi: Ns_nm * width(extra, phi) + extra * (b - a)
dQ = esq * (charge(phi_rev + h) - charge(phi_rev - h)) / (2*h)
assert abs(dQ / (kappa / (4*np.pi*width(extra, phi_rev))) - 1) < 1e-4


def step(before, after):
    return (capacitance(NT_nm * (1 - electrons @ after))
            - capacitance(NT_nm * (1 - electrons @ before)))


C0 = capacitance(0.0)
dC_warm, dC_cold = step(fill_warm, end_warm), step(fill_cold, end_cold)
per_electron = C0 * NT * (b*b - a*a) / (2 * Ns * W*W)
for dC, released in ((dC_warm, released_warm), (dC_cold, released_cold)):
    assert abs(dC / (per_electron * released) - 1) < 0.02
assert W_pulse < a and b < W

# Sizes of neglected effects; the layer's strongest field is at x = a
F_peak = 2 * phi_rev / W
F = F_peak * (1 - a / W)
lowering = 2 * np.sqrt(esq * F / kappa)
top = minimize_scalar(lambda r: esq / (kappa * r) + F * r,
                      bounds=(1.0, 1000.0), method='bounded')
assert abs(top.fun / lowering - 1) < 1e-7


def tunnel_gain(T):
    return hb2_m / m_light * F**2 / (24 * (kB * T)**3)


def negative_gain(depth, T):
    length = depth / F
    action = 2 * quad(lambda x: np.sqrt(2 * m_light / hb2_m
                      * max(depth - F * x, 0.0)), 0, length)[0]
    return action - depth / (kB * T)


best = minimize_scalar(negative_gain, bounds=(1e-6, 0.05), args=(T_cold,),
                       method='bounded', options={'xatol': 1e-9})
assert abs(-best.fun / tunnel_gain(T_cold) - 1) < 1e-4
bend_b = 2*np.pi*esq*Ns_nm/kappa * (W - b)**2
refill = (n_warm*np.exp(-bend_b/kT)/Nc)**2 * np.exp((E1 + E2)/kT)
assert refill < 1e-3
e2c_field = e2c * np.exp(lowering / (kB * T_cold))


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


print(f'E1, E2, U: {E1:.2f}, {E2:.2f}, {U:.2f} eV')
print(f'B1, B2: {B1:.2f}, {B2:.2f} eV')
print(f'capture prefactors c10, c20: {c10:.0e}, {c20:.0e} cm^3/s')
print(f'warm, cold temperature: {T_warm:.0f}, {T_cold:.0f} K')
print(f'shallow, two-electron donors: {Ns:.0e}, {NT:.0e} cm^-3')
print(f'DOS mass, light mass, kappa: {m_dos}, {m_light}, {kappa}')
print(f'layer from {a:.0f} to {b:.0f} nm; area {area*1e-12:.0f} mm^2')
print(f'band bending reverse, pulse: {phi_rev}, {phi_pulse} eV')
show('pulse length', pulse * 1e3, 'ms')
show('kT warm', kT * 1e3, 'meV')
show('Nc warm', Nc, 'cm^-3')
show('c1 warm', c1, 'cm^3/s')
show('e1 warm', e1, '1/s')
show('e2 warm', e2, '1/s')
show('R warm', R)
show('mean delay of second electron', 1e9 / e2, 'ns')
show('activation energy of e1/T^1.5', activation, 'eV')
show('pair energy per electron', (E1 + E2) / 2, 'eV')
for ratio, amplitude in late_amplitude.items():
    show(f'slow amplitude at R={ratio:.0f}', amplitude, 'electrons', 5)
show('peak one-electron share at R=10', peak)
show('equilibrium N1/sqrt(N0 N2), warm', pair_ratio)
show('warm filling time', fill_time * 1e6, 'us')
print('warm shares D+, D0, D-:', ', '.join(f'{x:.5f}' for x in fill_warm))
print('cold shares D+, D0, D-:', ', '.join(f'{x:.5f}' for x in fill_cold))
show('fitted warm rate', -slope, '1/s')
show('fitted warm amplitude', np.exp(intercept), 'electrons', 5)
show('largest fit error', fit_error, 'electrons', 2)
show('released per donor, warm', released_warm, 'electrons', 5)
show('released per donor, cold', released_cold, 'electrons', 5)
show('released ratio warm/cold', released_warm / released_cold, '', 5)
show('high-barrier case B2', B2_high, 'eV')
show('high-barrier e2', e2b, '1/s')
show('high-barrier R', R_blocked)
show('high-barrier electrons held at 8/e1', plateau)
print(f'depletion width reverse, pulse: {W:.0f}, {W_pulse:.0f} nm')
show('capacitance', C0, 'pF')
show('linear step per electron', per_electron, 'pF')
show('capacitance step warm', dC_warm, 'pF')
show('capacitance step cold', dC_cold, 'pF')
show('capacitance step ratio', dC_warm / dC_cold, '', 5)
show('peak field', F_peak * 1e4, 'kV/cm')
show('strongest field in layer', F * 1e4, 'kV/cm')
show('Poole-Frenkel lowering, 2nd electron', lowering * 1e3, 'meV')
show('cold e2 without field', e2c, '1/s')
show('cold e2 with full lowering in all directions', e2c_field, '1/s')
show('tunnelling exponent, warm', tunnel_gain(T_warm), '', 2)
show('tunnelling exponent, cold', tunnel_gain(T_cold), '', 2)
show('free electrons warm', n_warm, 'cm^-3')
show('free electrons cold', n_cold, 'cm^-3')
show('n/Nc warm', n_warm / Nc, '', 2)
show('n/Nc cold', n_cold / band_density(T_cold), '', 2)
show('equilibrium N2/N0 at deep layer edge, no carrier tails', refill, '', 2)
print('PASS')
```

It prints:

```
E1, E2, U: 0.37, 0.13, -0.24 eV
B1, B2: 0.08, 0.00 eV
capture prefactors c10, c20: 1e-08, 1e-07 cm^3/s
warm, cold temperature: 220, 60 K
shallow, two-electron donors: 1e+15, 1e+13 cm^-3
DOS mass, light mass, kappa: 1.1, 0.2, 12.0
layer from 1400 to 2000 nm; area 1 mm^2
band bending reverse, pulse: 5.0, 0.6 eV
pulse length: 1 ms
kT warm: 18.96 meV
Nc warm: 1.818e+19 cm^-3
c1 warm: 1.47e-10 cm^3/s
e1 warm: 17.87 1/s
e2 warm: 9.562e+08 1/s
R warm: 5.352e+07
mean delay of second electron: 1.046 ns
activation energy of e1/T^1.5: 0.45 eV
pair energy per electron: 0.25 eV
slow amplitude at R=3: 2.5 electrons
slow amplitude at R=10: 2.1111 electrons
slow amplitude at R=100: 2.0101 electrons
peak one-electron share at R=10: 0.07743
equilibrium N1/sqrt(N0 N2), warm: 0.003565
warm filling time: 71.92 us
warm shares D+, D0, D-: 0.00116, 0.00012, 0.99871
cold shares D+, D0, D-: 0.00000, 0.99930, 0.00070
fitted warm rate: 17.87 1/s
fitted warm amplitude: 1.9974 electrons
largest fit error: 2.2e-16 electrons
released per donor, warm: 1.9976 electrons
released per donor, cold: 0.9993 electrons
released ratio warm/cold: 1.999
high-barrier case B2: 0.45 eV
high-barrier e2: 0.04698 1/s
high-barrier R: 0.00263
high-barrier electrons held at 8/e1: 0.9821
depletion width reverse, pulse: 2575, 892 nm
capacitance: 41.26 pF
linear step per electron: 0.06346 pF
capacitance step warm: 0.1268 pF
capacitance step cold: 0.06356 pF
capacitance step ratio: 1.9944
peak field: 38.83 kV/cm
strongest field in layer: 17.72 kV/cm
Poole-Frenkel lowering, 2nd electron: 29.16 meV
cold e2 without field: 1.558 1/s
cold e2 with full lowering in all directions: 438.9 1/s
tunnelling exponent, warm: 0.0073
tunnelling exponent, cold: 0.36
free electrons warm: 9.988e+14 cm^-3
free electrons cold: 3.684e+14 cm^-3
n/Nc warm: 5.5e-05
n/Nc cold: 0.00014
equilibrium N2/N0 at deep layer edge, no carrier tails: 3.2e-09
PASS
```
